# Generation Lifetime from a Zerbst Plot, with Its Systematic Errors

## A straight line with the wrong slope

A capacitance transient is computed for a MOS capacitor whose generation lifetime is set to 20.0 µs. Its Zerbst plot is straight: within the fitting window no point leaves the line by more than 0.23 % of the largest ordinate there. The slope nevertheless gives 17.6 µs, and the intercept reports a width-independent generation velocity of 0.54 cm/s, although no such process was put in. Straightness therefore does not certify the lifetime. The error lies in the physical law behind the line, and most of it can be removed.

## Electrostatics at constant gate voltage

The substrate is p-type with uniform acceptor density $N$. At $t=0$ the gate steps to a constant voltage $V_G$, measured from flat band. Holes leave at once, but electrons must be generated thermally, so the depletion layer is at first wider than in equilibrium. Let $W$ be its width, $n$ the number of inversion electrons per area, $C_{ox}$ the oxide capacitance per area and $\varepsilon$ the silicon permittivity. In the depletion approximation, with the electrons as a sheet at the interface,

$$V_G=\frac{W^2}{a^2}+\frac{q(NW+n)}{C_{ox}},\qquad a=\sqrt{\frac{2\varepsilon}{qN}}. \tag{1}$$

The first term is the silicon band bending $qNW^2/2\varepsilon$, the second the oxide voltage. Here $a$ is a length per square root of a volt.

The probe signal is too fast to change $n$. It changes the charge by $qN\,dW$ and the voltage by $(qNW/\varepsilon+qN/C_{ox})\,dW$. Their ratio gives

$$\frac1C=\frac1{C_{ox}}+\frac W\varepsilon,\qquad \frac{C_{ox}}{C}=1+\frac{C_{ox}W}{\varepsilon}. \tag{2}$$

During the slow transient $V_G$ is constant, so the time derivative of (1) vanishes:

$$0=\left(\frac{qNW}{\varepsilon}+\frac{qN}{C_{ox}}\right)\frac{dW}{dt}+\frac{q}{C_{ox}}\frac{dn}{dt}.$$

Multiplying by $C_{ox}/q$ and using (2) gives $dn/dt=-N(C_{ox}/C)\,dW/dt$. Equation (2) also gives $dW/dt=(\varepsilon/C_{ox})\,d(C_{ox}/C)/dt$. Hence

$$\frac{dn}{dt}=-\frac{N\varepsilon}{2C_{ox}}\frac{d}{dt}\left(\frac{C_{ox}}{C}\right)^2. \tag{3}$$

The factor 1/2 comes from writing a function times its derivative as half the derivative of its square. The minus sign makes generation positive while $C$ rises.

## The Zerbst line

The usual generation law is

$$\frac{dn}{dt}=\frac{n_i}{\tau_g}(W-W_F)+n_i s. \tag{4}$$

Here $n_i$ is the intrinsic density, $W_F$ the final width and $n_i/\tau_g$ the rate per volume in an emptied region. The velocity $s$ describes generation that does not depend on $W$. With $C_F$ the final capacitance, (2) gives

$$W-W_F=\varepsilon\left(\frac1C-\frac1{C_F}\right)=\frac{\varepsilon}{C_F}\left(\frac{C_F}{C}-1\right).$$

Inserting this in (4), equating to (3) and multiplying by $2C_{ox}/(N\varepsilon)$ yields

$$Y\equiv-\frac{d}{dt}\left(\frac{C_{ox}}{C}\right)^2=\frac{2n_iC_{ox}}{NC_F\tau_g}\,x+\frac{2n_iC_{ox}s}{N\varepsilon},\qquad x=\frac{C_F}{C}-1. \tag{5}$$

If $m$ is the slope, $\tau_g=2n_iC_{ox}/(NC_Fm)$. The plot determines $n_i/\tau_g$, so a relative error in $n_i$ passes directly into the lifetime.

## Algorithm and an ideal transient

1. Start with $n=0$. At each time step take the positive root $W$ of (1) and advance $n$ with (4).
2. Convert $W$ to $C$ and sample at intervals $\Delta t$.
3. Form $Y$ by central differences of $(C_{ox}/C)^2$ and omit the end points.
4. Fit $Y$ against $x$ and read $\tau_g$ and $s$ from (5).

The example has $T=300$ K, thermal voltage $v=k_BT/q=25.85$ mV, $N=10^{15}$ cm⁻³, $n_i=10^{10}$ cm⁻³, a 100 nm oxide with $C_{ox}=34.53$ nF/cm², and $V_G=5$ V. Then $a=1.137$ µm/V$^{1/2}$, and (1) with $n=0$ gives $W_0=2.260$ µm. The bulk potential is $\phi=v\ln(N/n_i)=0.2976$ V. The usual criterion of final band bending $2\phi$ gives $W_F=a\sqrt{2\phi}=0.877$ µm and $C_F=8.799$ nF/cm².

For this ideal run $\tau_g=20$ µs and $s=0.5$ cm/s. The rate equation also has a closed solution. Put $c=C_{ox}/\varepsilon$, $b=W_F-s\tau_g$ and $\theta=N\tau_g/n_i=2$ s. Since $C_{ox}/C=1+cW$,

$$\frac{dW}{dt}=-\frac{W-b}{\theta(1+cW)}.$$

Separating variables and writing $1+cW=(1+cb)+c(W-b)$,

$$t=\theta\left[c(W_0-W)+(1+cb)\ln\frac{W_0-b}{W-b}\right]. \tag{6}$$

The factor $N/n_i=10^5$ stretches microseconds into seconds, because generation must supply a charge of the order of the depleted dopant charge, here a few times $NW_0$. For $s=0$ the end of (6) is exponential, with time constant $\theta C_{ox}/C_F=7.8$ s. For $s>0$ the law drives $W$ through $W_F$, which is unphysical: a real source stops at equilibrium. The run therefore ends when 15 % of $W_0-W_F$ remains, after 19.1 s.

Adaptive Runge–Kutta integration, sampled every 0.1 s, gives a slope of 3.925 s⁻¹ and an intercept of 0.333 s⁻¹. Thus

$$\tau_g=\frac{2\times10^{-5}\,(34.53/8.799)}{3.925\ \mathrm{s^{-1}}}=20.0\ \mathrm{\mu s},$$

and the intercept returns $s=0.50$ cm/s. When (4) holds, the inversion recovers both parameters.

## Truncation and noise

Taylor expansion of a central difference gives $Y_{num}=Y+\frac{\Delta t^2}{6}Y''$ to leading order. With $u=W-b$ and $A=1+cb$, the ideal ordinate is proportional to $u$, and $u'=-u/[\theta(A+cu)]$. Differentiating once more,

$$u''=\frac{d u'}{du}\,u'=\frac{A\,u}{\theta^2(A+cu)^3},\qquad \frac{Y''}{Y}=\frac{A}{\theta^2(A+cu)^3}.$$

Here $A=3.59$, while $A+cu=C_{ox}/C$ falls from 8.5 to 4.6. The relative truncation error then grows from about $2.4\times10^{-6}$ to $1.5\times10^{-5}$, which is negligible.

Noise is more serious. Let $C$ have independent relative errors of standard deviation $\sigma$. To first order, $y=(C_{ox}/C)^2$ has error $2\sigma y$. The difference of two such values, divided by $2\Delta t$, has

$$\sigma_Y=\frac{\sqrt2\,(2\sigma y)}{2\Delta t}=\frac{\sqrt2\,\sigma y}{\Delta t}. \tag{7}$$

For $\sigma=10^{-4}$ at $t=4.8$ s this is 0.074 s⁻¹; 600 random copies of the transient scatter by 0.075 s⁻¹. The ordinate there is about 3.6 s⁻¹, so a capacitance error of 0.01 % has become an ordinate error of 2 %.

A wider difference interval reduces noise but increases truncation. The two are equal when $\Delta t^3=6\sqrt2\,\sigma y/Y''$. At this point $y\approx52$ and $Y''\approx0.0086$ s⁻³, which gives $\Delta t\approx1.7$ s. Each error is then about 0.004 s⁻¹. Samples may still be taken more densely than the difference interval.

The fitted lifetime is steadier than a single ordinate: its standard deviation over the 600 copies is 0.019 µs, or 0.1 %. Each interior $y_j$ enters two ordinates with opposite signs. A line fit weights these ordinates almost equally, so most of the error cancels. Random noise of this size cannot explain the discrepancy of the opening example.

## A microscopic transient

The second simulation replaces (4) by Shockley–Read–Hall generation. Let $\psi$ be the potential relative to the neutral bulk, and let the flat electron and hole quasi-Fermi levels be split by $qV$. The local densities are

$$\hat p=Ne^{-\psi/v},\qquad \hat n=\frac{n_i^2}{N}e^{(\psi-V)/v},\qquad \hat n\hat p=n_i^2e^{-V/v}.$$

The true levels are not flat inside the emptied region: the generated carriers in transit bend them there by up to a few volts. The approximation still gives the right rate, because the generation current is small, initially 13.5 nA/cm². At a drift velocity of $10^6$ cm/s it corresponds to about $10^5$ carriers per cm³, far below $n_i$, and the rate would change by a few parts in $10^6$. With the actual drift velocities, which are several times higher, it changes by less than one part in $10^6$. Diffusion from the neutral bulk is left out; it would add about 0.02 cm/s to $s$. For a midgap trap

$$U=\frac{n_i^2-\hat n\hat p}{\tau_p(\hat n+n_i)+\tau_n(\hat p+n_i)}. \tag{8}$$

In an emptied region $U=n_i/(\tau_n+\tau_p)$. Taking $\tau_n=\tau_p=10$ µs therefore sets $\tau_g=20$ µs.

Multiplying Poisson's equation by $d\psi/dx$ and integrating from the bulk gives the field $E$:

$$E^2=\frac{2qN}{\varepsilon}\left[\psi+v(e^{-\psi/v}-1)+ve^{-(2\phi+V)/v}(e^{\psi/v}-1)\right], \tag{9}$$

apart from a bulk-neutrality term that is at most $(n_i/N)^2=10^{-10}$ times the first term $\psi$. For each $V$, a root search finds the surface potential from $V_G=\psi_s+\varepsilon E_s/C_{ox}$. Since $dx=d\psi/E$, Simpson quadrature over $\psi$ gives

$$W=\int\left(1-\frac{\hat p}{N}\right)\frac{d\psi}{E},\quad n=\int\hat n\frac{d\psi}{E},\quad G=\int U\frac{d\psi}{E}.$$

Because $E\propto\psi$ near the bulk, the integrals for $n$ and $G$ grow logarithmically as the lower limit approaches zero. They start here at $\psi=1$ µV, and moving this limit by a factor of $10^3$ changes $G/n_i$ by about $10^{-4}$ cm/s. Lowering $V$ from its initial value towards zero traces the recovery, with time $t=\int dn/G$. The capacitance includes the small layer correction derived below. The result is:

| $t$ (s) | $C$ (nF/cm²) | $x$ | $Y$ (s⁻¹) |
|---|---|---|---|
| 1.4 | 4.279 | 0.999 | 4.97 |
| 8.0 | 5.497 | 0.556 | 2.92 |
| 12.4 | 6.414 | 0.334 | 1.88 |
| 19.4 | 7.704 | 0.110 | 0.77 |

The fit uses 30 to 90 % of the initial $x$. Its slope is 4.595 s⁻¹ and $C_F=8.555$ nF/cm², so

$$\tau_g=\frac{2\times10^{-5}\,(34.53/8.555)}{4.595\ \mathrm{s^{-1}}}=17.6\ \mathrm{\mu s}.$$

This is 12 % below the input. The curve is slightly bent, so the numbers depend on the window: 50–95, 20–80, 10–90 and 15–50 % of the initial $x$ give about 17.0 to 17.5 µs, 0.42 to 0.51 cm/s and misfits of 0.5 to 1 %. The last row lies below the fitted line, which would give 0.87 s⁻¹ there. The splitting at that row is still about 0.2 V, so the factor $1-e^{-V/v}$ in (8) is 0.9995 and recombination plays no part. The shortfall comes from the curvature of the generating width (10) derived below, which here lies about 15 % under its straight fit in the window, while the ordinate lies 12 % under its own line. Only within a few $v$ of $V=0$ does that factor take the rate to zero.

## Which part of the depletion layer generates?

For $V\gg v$ and equal lifetimes, (8) becomes

$$U=\frac{n_i}{\tau_g}\,\frac{1}{1+(\hat n+\hat p)/2n_i}.$$

It falls to half its plateau where either carrier density reaches $2n_i$. With $\delta=v\ln2$, the hole edge lies at $\psi=\phi-\delta$ and the electron edge at $\psi=V+\phi+\delta$. Between them (9) reduces to $E^2=2qN(\psi-v)/\varepsilon$, so $dx=(a/2)\,d\psi/\sqrt{\psi-v}$. Each smooth edge is symmetric in $\psi$, so a sharp edge at half height is correct to first order in $v$. The generating width is

$$W_g=a\left[\sqrt{V+\phi+\delta-v}-\sqrt{\phi-\delta-v}\right]. \tag{10}$$

Once an inversion layer has formed, the band bending across the depletion layer is $V$ plus a nearly constant amount. Earlier this fails: (11) below underestimates $V$ by about 0.17 V at 1 ms and 0.05 V at 0.1 s, both before the fitting window opens. Subtracting the equilibrium value gives

$$V\simeq\frac{W^2-W_F^2}{a^2},\qquad \frac{dW_g}{dW}\simeq\frac{W}{a\sqrt{V+\phi+\delta-v}}. \tag{11}$$

The microscopic final width is $W_F=0.940$ µm. In the fitting window $W$ runs from about 2.12 to 1.33 µm, and (11) gives $V$ from 2.80 to 0.69 V. Equation (10) then gives $W_g$ from 1.43 to 0.55 µm. The ratio of the changes is 1.11: the generating region shrinks faster than $W-W_F$. A direct fit of $G$ against $W-W_F$ also gives a factor of 1.11. This alone lowers the apparent lifetime to $20/1.11=18.0$ µs.

The same straight piece has an offset. At the narrow end, $0.55-1.11(1.33-0.94)\approx0.12$ µm. Divided by $\tau_g$, this is an apparent velocity of 0.6 cm/s, close to the fitted 0.54 cm/s. Most of the intercept is thus bulk generation misread by (4).

For large $V$ the derivative in (11) tends to 1 with a correction proportional to $1/V$. With the same window fractions, a 10 V pulse gives 18.7 µs, so the error falls from 12 to 7 %. This gain holds only for a field-independent lifetime. With the field enhancements estimated below, the ordinary result at 10 V differs from that at 5 V by about 0.3 µs or less.

## The inversion layer has a thickness

The remaining step from 18.0 to 17.6 µs comes from treating the electrons as a sheet. Let $E_d=qNW/\varepsilon$ be the depletion field just below the layer, taken constant across it. With $x$ now denoting depth, Poisson's equation for the electrons has the first integral $E^2-E_d^2=2qv\hat n/\varepsilon$, so $dE/dx=-q\hat n/\varepsilon=-(E^2-E_d^2)/2v$. The extra potential drop is

$$\int(E-E_d)\,dx=2v\int_{E_d}^{E_s}\frac{dE}{E+E_d}=2v\ln\left(1+\frac{n}{2NW}\right), \tag{12}$$

where Gauss's law gives $E_s=E_d+qn/\varepsilon$. The corrected voltage balance is

$$V_G=\frac{W^2}{a^2}+v+2v\ln\left(1+\frac{n}{2NW}\right)+\frac{q(NW+n)}{C_{ox}}. \tag{13}$$

The single $v$ comes from the hole tail at the depletion edge. Equation (12) treats the electrons classically, as does the simulation. In real (100) silicon, quantisation pushes them away from the interface and raises the final layer drop from about 0.09 to about 0.11 V, roughly a quarter more than (12) gives. The change of this drop with $W$ at fixed $n$, which sets the capacitance correction (14) below, stays nearly the same. As $n$ grows, the layer takes up some voltage that (1) assigns to new electrons, so (3) overestimates $dn/dt$.

The layer also rearranges under the probe signal. Differentiating the silicon part of (13) at fixed $n$ and dividing by $qN$, the charge per unit width, replaces $W$ in (2) by

$$W_C=W-\frac{a^2v}{W}\frac{n}{2NW+n}. \tag{14}$$

At the end of the transient this raises $C$ by 2.4 %. A finite difference of the charge from (9) at fixed electron number gives 2.6 %.

The refined analysis converts $C$ to $W_C$, iterates (13) and (14) for $W$ and $n$, obtains $V$ from (11), and fits $dn/dt$ against $W_g$. The slope is now $n_i/\tau_g$. It gives 19.9 µs and an apparent velocity of −0.05 cm/s. These values assume that the flat-band voltage, $C_F$ and $N$ are known exactly. An error of ±0.5 V in the flat-band voltage gives 19.7 to 20.1 µs. An error of ±1 % in $C_F$ gives 19.8 to 20.0 µs and −0.11 to +0.01 cm/s, and an error of ±5 % in $N$ gives 19.1 to 20.8 µs. The other fitting windows listed above give 19.7 to 20.1 µs. Changing the example to $N=10^{14}$ or $10^{16}$ cm⁻³, a 20 nm oxide, or a 3 or 10 V pulse gives 16.2 to 18.7 µs in the ordinary plot, and 19.6 to 20.0 µs with −0.19 to −0.01 cm/s when refined.

The small remainder can be traced. At the surface, $\psi_s=V+2\phi+v\ln(\hat n_s/N)$. Subtracting (12) and using the first integral for $\hat n_s$ gives the band bending below the layer:

$$\psi_d=V+2\phi+v\ln\left[\frac{4W^2}{a^2v}\frac{n}{2NW+n}\right].$$

The logarithmic term is 0.115 V at equilibrium, and 0.121 and 0.129 V at the ends of the window. Treating it as constant overestimates $V$ by about 6 and 14 mV at the ends, and by up to about 21 mV between them, where the term peaks. The difference between the ends compresses the range of $W_g$ by 0.7 % and shifts the intercept by about −0.06 cm/s, in line with the refined result.

Equation (10) assumes a midgap trap with equal lifetimes. In general the electron edge lies at $V+\phi+v\ln(\tau_g/\tau_p)$ and the hole edge at $\phi-v\ln(\tau_g/\tau_n)$. At the same $\tau_g=20$ µs, a level $4v$ from midgap with $\tau_n=\tau_p=0.37$ µs gives 18.0 µs and 1.4 cm/s in the ordinary plot, and 20.4 µs and 0.8 cm/s when refined with (10). For midgap lifetimes in the ratio 1:19, either way round, the refined lifetime stays between 19.8 and 20.2 µs. In these cases the lifetime correction holds to about 2 %, but the intercept is removed only if the trap parameters are known.

## Interface generation and real capacitors

Interface traps under the gate do not act as a constant $s$. For equal capture velocities $s_0$, their rate is $s_0(n_i^2-\hat n_s\hat p_s)/(\hat n_s+\hat p_s+2n_i)$, which falls as surface electrons accumulate. With $s_0=100$ cm/s it exceeds the bulk rate at first, but in this steady-state form it drops below 1 % of the total after about 0.1 ms, and the fitted lifetime stays at 17.6 µs. The 0.1 ms is shorter than the midgap emission time $1/(c_tn_i)$, with $c_t$ the capture coefficient, so real traps cannot follow it and must first fill. For $c_t=10^{-8}$ cm³/s and $10^{10}$ traps per cm², a time-dependent occupancy gives about 25 ms, and at fixed $s_0$ this time grows roughly as $1/c_t$ while the trap density stays well below the final inversion density. For these values it still ends long before the fitting window opens at 1.4 s.

The parameters are round values in the rough regime of a silicon test capacitor with thermal oxide. The oxide is much thicker than a scaled transistor's gate dielectric, and 20 µs is short for clean silicon, where generation lifetimes can reach milliseconds. Transients then lengthen, but less than in proportion, because edge generation and diffusion from the neutral bulk begin to compete: with the edge values given below, a hundredfold lifetime lengthens the transient only about sixtyfold. The assumption most at risk is a field-independent lifetime. The peak field in the depletion layer, reached at the start, is 0.035 MV/cm. The field inside the inversion layer later becomes larger, but hardly any generation occurs there. A semiclassical estimate of trap-assisted tunnelling, with a 0.56 eV barrier and a mass of 0.25 electron masses, raises the local rate at 0.035 MV/cm by 47 %. Included throughout the layer, it lowers the ordinary result from 17.6 to 13.1 µs. With the Airy-function transmission of the triangular barrier in place of the semiclassical exponential, the figures are 32 % and about 14 µs. Both estimates use one mass for electrons and holes. Separate masses, 0.19 or 0.92 for electrons and 0.16 or 0.49 for holes, move the Airy result between about 14 and 15 µs. If the emptied trap is charged, its Coulomb barrier falls by $q\sqrt{qE/\pi\varepsilon}=41$ meV at the same field. Speeding up one of the two emission steps by $e^{41/25.85}$ multiplies the local lifetime by 0.60. This is the one-dimensional factor; averaged over emission directions it is 0.74. Included throughout the layer, the two versions lower the ordinary result to about 11 and 14 µs. These estimates are rough, but both exceed the bias removed above. The refined plot then measures a lifetime weighted towards the high-field region.

Temperature matters too. From $n_i\propto T^{3/2}e^{-E_g/2k_BT}$ with $E_g\approx1.2$ eV, the gap extrapolated linearly from room temperature to absolute zero, $n_i$ changes by about 8 % per kelvin, and so does the inferred lifetime if $n_i$ is not corrected. Generation at the gate edge adds a fraction $2s_e\tau_g/R$ to the slope, where $R$ is the gate radius and $s_e$ the edge velocity. For $R=0.5$ mm and $s_e=10$ cm/s this is 0.8 %, and it grows with $\tau_g$. Bulk generation in the depleted volume beside the edge, taken as a quarter cylinder, adds roughly $\pi W/R$, about 1 % here. Nonuniform doping and slow charging of interface traps invalidate (1) or (3) and need a separate measurement.
